# Avalanche growth rate with discrete energy steps

I want the rate at which conduction electrons multiply when each must first climb a ladder of one-photon steps, and the threshold fluence this implies. The system is a model oxide coating layer, standing in for HfO$_2$ at a wavelength of 800 nm.

## Premises and conventions

1. Level $j$ holds the electron density $n_j$ at energy $j\hbar\omega$ above the conduction-band minimum, with $j=0,1,\dots,k-1$.
2. Each electron absorbs one photon at the rate $W=\sigma I/(\hbar\omega)$. The cross-section $\sigma$ is the same for every step, and $I$ is the intensity inside the layer.
3. $k$ is the smallest integer with $k\hbar\omega\ge E_{\rm crit}$, where $E_{\rm crit}$ is the critical energy for impact ionisation. An electron that reaches level $k$ ionises instantly, leaving two electrons at level 0.
4. I leave out downward steps, recombination, trapping, transport and depletion of the valence band. After seeding, no further electrons come from photoionisation.

## Rate equations

Premises 2 and 3 give, for $k\ge2$,

$$\dot n_0=-Wn_0+2Wn_{k-1},\qquad \dot n_j=Wn_{j-1}-Wn_j\quad(1\le j\le k-1).$$

For $k=1$ the first equation stands alone and reads $\dot n_0=Wn_0$. The factor 2 counts the original electron and the new one. Summing over the levels, I find for the total density $N=\sum_j n_j$

$$\dot N=Wn_{k-1}.$$

So $N$ grows at the rate $W$ times the fraction of electrons on the top rung. A single-rate model replaces that fraction by a constant.

All coefficients are proportional to $I(t)$. I therefore use the dose

$$\tau(t)=\int_{t_0}^{t}W(t')\,dt',$$

where $t_0$ is the seeding time. In terms of $\tau$ the coefficients are constant for any pulse shape.

## Growth exponents

I try $n_j\propto e^{s\tau}$ and write $z=s+1$. The equations become

$$z\,n_j=n_{j-1},\qquad z\,n_0=2n_{k-1}.$$

If $z=0$, every $n_j$ vanishes, so $z\neq0$. The first relation then gives $n_j=n_0z^{-j}$, and the second closes the ladder:

$$z^k=2.$$

The $k$ distinct roots are

$$z_m=\beta e^{2\pi i m/k},\qquad \beta=2^{1/k},\qquad m=0,\dots,k-1.$$

For $m\ne0$ the real part $\beta\cos(2\pi m/k)$ is smaller than $\beta$. The root $m=0$ thus has the largest growth exponent, $s=\beta-1$. At constant intensity the corresponding rate in time is

$$\boxed{\lambda=\left(2^{1/k}-1\right)W}$$

This is the asymptotic rate provided that its mode is present in the initial state, which I check below.

**Limit of many steps.** I rewrite the rate as

$$\lambda=k\left(2^{1/k}-1\right)\frac{\sigma I}{k\hbar\omega}.$$

Let $\hbar\omega\to0$ at fixed $\sigma$, $I$ and $E_{\rm crit}$. Premise 3 gives $0\le k\hbar\omega-E_{\rm crit}<\hbar\omega$, so $k\hbar\omega\to E_{\rm crit}$ while $k\to\infty$. Since $2^{1/k}=e^{(\ln2)/k}$, the prefactor tends to $\ln2$, and

$$\lambda\to\ln2\,\frac{\sigma I}{E_{\rm crit}}.$$

## Full solution for seeds at the band minimum

Let all seed electrons, of density $n_{\rm seed}$, start at level 0. The solution is

$$n_j(\tau)=\frac{n_{\rm seed}}{k}\sum_{m=0}^{k-1}z_m^{-j}e^{(z_m-1)\tau}.$$

Each term solves the rate equations. At $\tau=0$ the sum of the roots of unity $e^{-2\pi i mj/k}$ equals $k$ for $j=0$ and vanishes for $1\le j\le k-1$, so the initial condition holds too.

To obtain the total density I sum the geometric series, using $z_m^k=2$:

$$\sum_{j=0}^{k-1}z_m^{-j}=\frac{1-z_m^{-k}}{1-z_m^{-1}}=\frac{z_m}{2(z_m-1)}.$$

Hence

$$\frac{N(\tau)}{n_{\rm seed}}=\sum_{m=0}^{k-1}\frac{z_m}{2k(z_m-1)}\,e^{(z_m-1)\tau}.$$

At large dose the $m=0$ term dominates:

$$\frac{N}{n_{\rm seed}}\simeq C\,e^{(\beta-1)\tau},\qquad C=\frac{\beta}{2k(\beta-1)}=\frac1k\sum_{j=0}^{k-1}\beta^{-j}.$$

The last form shows that $C$ is the mean of $k$ terms. Each term is at most 1 and, because $j<k$, larger than $\beta^{-k}=1/2$. Therefore $1/2<C\le1$. The growing mode is present, and the boxed rate is indeed the asymptotic one.

## The transient

At small dose, $k-1$ successive absorptions give $n_{k-1}\simeq n_{\rm seed}\tau^{k-1}/(k-1)!$. Integrating $dN/d\tau=n_{k-1}$ yields

$$\frac{N}{n_{\rm seed}}\simeq1+\frac{\tau^k}{k!}.$$

For $k\ge2$ the growth rate thus starts from zero. Two times characterise the approach to $\lambda$ at constant intensity.

**Climb time.** An electron waits $1/W$ on average at each of $k$ rungs, so its mean climb takes $t_{\rm climb}=k/W$. In units of the inverse growth rate this is

$$\lambda t_{\rm climb}=k\left(2^{1/k}-1\right).$$

The inequality $e^x>1+x$ for $x>0$ puts this product above $\ln2$. Bernoulli's inequality, $(1+1/k)^k\ge2$, puts it at or below 1. The first climb therefore lasts between $\ln2/\lambda$ and $1/\lambda$.

**Relaxation time.** For $k\ge2$ the slowest-decaying deviation, relative to the growing mode, comes from $m=1$ and $m=k-1$. Its envelope decays at the rate

$$\Delta=\beta\left[1-\cos(2\pi/k)\right]W.$$

For large $k$ this becomes $\Delta\simeq2\pi^2W/k^2$, so

$$\frac{\lambda}{\Delta}\simeq\frac{k\ln2}{2\pi^2}.$$

The relaxation time in units of $1/\lambda$ thus grows in proportion to $k$. 

## Threshold fluence

I define threshold as the fluence at which the final density reaches a chosen critical value $n_{\rm cr}>n_{\rm seed}$. The pulse is symmetric about its peak and has the fluence $F=\int_{-\infty}^{\infty}I\,dt$ inside the layer. All seeds appear at the peak, so they receive $F/2$.

**Single-rate model.** I set $\dot n=\alpha In$ and match $\alpha$ to the asymptotic rate:

$$\alpha=\frac{\lambda}{I}=\left(2^{1/k}-1\right)\frac{\sigma}{\hbar\omega}.$$

Integration from the peak onwards gives $n=n_{\rm seed}e^{\alpha F/2}$, and hence

$$F_{\rm th}^{(1)}=\frac{2}{\alpha}\ln\frac{n_{\rm cr}}{n_{\rm seed}}.$$

**Ladder model.** The final dose is $\tau=\sigma F/(2\hbar\omega)$, so $(\beta-1)\tau=\alpha F/2$. Keeping the growing mode, I set $Ce^{\alpha F/2}=n_{\rm cr}/n_{\rm seed}$ and obtain

$$F_{\rm th}^{(k)}=\frac{2}{\alpha}\left[\ln\frac{n_{\rm cr}}{n_{\rm seed}}+\ln\frac1C\right].$$

Because $1/2<C\le1$, the added logarithm is non-negative and smaller than $\ln2$. In this approximation the initial climb costs less fluence than one doubling of the density at the asymptotic rate.

## Numerical illustration: model oxide layer at 800 nm

The photon energy is 1.55 eV. I assume $E_{\rm crit}$ = 6 eV, $\sigma$ = 10⁻¹⁷ cm$^2$ and $n_{\rm seed}$ = 10¹⁸ cm$^{-3}$. These are model parameters, so the results belong to the model layer.

Three photons fall short of $E_{\rm crit}$ and four exceed it, so $k=4$. Then $2^{1/4}-1$ = 0.189 and $C$ = 0.786.

First I take a constant intensity of 10¹³ W/cm$^2$ inside the layer:

| Quantity | Value |
|---|---|
| Step rate $W$ | 0.403 fs$^{-1}$ |
| Asymptotic growth rate $\lambda$ | 0.0762 fs$^{-1}$ |
| Inverse growth rate $1/\lambda$ | 13.1 fs |
| Mean climb time $k/W$ | 9.93 fs |
| Relaxation time $1/\Delta$ | 2.09 fs |

With four steps the relaxation time is shorter than both the climb time and the inverse growth rate.

For the threshold I assume as criterion the density at which the plasma frequency of carriers with the free-electron mass, in a background of unit permittivity, equals the laser frequency:

$$n_{\rm cr}=\frac{\varepsilon_0m_e\omega^2}{e^2}.$$

This gives 1.74 × 10²¹ cm$^{-3}$, a multiplication of the seed density by 1740. With $\alpha$ = 7.62 cm$^2$/J, the thresholds are

- single-rate model: $F_{\rm th}^{(1)}$ = 1.96 J/cm$^2$;
- four-step ladder: $F_{\rm th}^{(4)}$ = 2.02 J/cm$^2$.

As a check on dropping the decaying modes, I insert the ladder threshold into the full four-level solution. The multiplication comes out as 1740, in agreement with the required value. The delayed start of the avalanche thus raises the threshold of this model layer by 0.0633 J/cm$^2$.